The uniformly charged spherical nucleus from three basis functions

1. Premises

I treat the nucleus as a static, spherically symmetric charge distribution Zρ(r), with ρ normalized to ∫ρ d³r = 1. The electron is a point charge and the interaction is that of classical electrostatics. V(r) is the potential energy of the electron, and it vanishes at infinity. I write formulas in Hartree atomic units, ħ = m = e = 4πε₀ = 1. In these units c = 1/α, with α the fine-structure constant, and the electron rest energy mc² reads c². I quote numbers in fm and MeV. A prime means d/dr, and ⟨f⟩ = ∫fρ d³r is an average over the nuclear charge.

With the negative charge of the electron included in V, Poisson's equation is

∇²V = (1/r²)(r²V′)′ = 4πZρ.   (1)

The uniform sphere of radius R has

ρ = 3/(4πR³) for r < R,   ρ = 0 for r > R.   (2)

There is no point charge at the centre, so I require V to be finite there. The conditions at the surface follow from (1). Integrating r² times (1) from R − ε to R + ε gives a change of r²V′ that vanishes with ε, because ρ is bounded. Hence V′ is continuous at R. Since V′ is bounded near R, V is continuous there too.

2. The three-function model

I put x = r/R and V = (Z/R)v(x). This removes both Z and R from the problem: the radial Laplacian of v with respect to x must equal 3 for x < 1 and 0 for x > 1.

That Laplacian turns xᵖ into p(p + 1)xᵖ⁻². A constant source therefore calls for x², and the two source-free powers are 1 and 1/x. Finiteness at the centre excludes 1/x inside, and the zero of energy excludes the constant outside. I am left with three basis functions, two inside and one outside:

v = a + bx² for x < 1,   v = d/x for x > 1.   (3)

The three coefficients have to meet three conditions:

source inside:   6b = 3,
continuous slope at x = 1:   2b + d = 0,
continuous value at x = 1:   a + b − d = 0.

For the unknowns (a, b, d) the matrix has the rows (0, 6, 0), (0, 2, 1) and (1, 1, −1). Its determinant is 6, so there is one solution. Working down the list I get b = 1/2, then d = −1, then a = −3/2. With the scales restored,

V(r) = −(Z/2R)(3 − r²/R²) for r < R,
V(r) = −Z/r for r ≥ R.   (4)

I did not impose d = −1. It came out of the source and the slope condition, and it says that from outside the sphere acts as a point charge Z.

To see that the small basis has lost nothing, I take the difference u between (4) and any other solution with the same boundary and matching conditions. It obeys (r²u′)′ = 0 with u and u′ continuous, so u = A + B/r for all r > 0. Finiteness at the centre gives B = 0 and the condition at infinity gives A = 0. Thus (4) is the exact solution of (1) and (2). The three functions are linearly independent and none of their coefficients is zero, so none can be dropped.

I define the well depth as D = −V(0). From (4),

V(0) = −3Z/(2R),   D = 3Z/(2R).   (5)

Two thirds of the depth, Z/R, are gained between infinity and the surface. The remaining third, Z/(2R), is gained between the surface and the centre. The interior is a harmonic well with force constant Z/R³.

3. The surface

I differentiate the two branches of (4) and evaluate them at r = R:

quantity | from inside | from outside
V | −Z/R | −Z/R
V′ | Z/R² | Z/R²
V″ | Z/R³ | −2Z/R³

The value and the slope agree by construction. No coefficient is left to match the curvature, and it changes sign:

V″(R⁺) − V″(R⁻) = −3Z/R³.   (6)

The magnitude of the force, V′, rises as Zr/R³ inside and falls as Z/r² outside. It has its maximum at the surface, where its graph has a corner.

4. Moments and the radius

The density (2) gives

⟨rⁿ⟩ = (3/R³) ∫₀ᴿ rⁿ⁺² dr = 3Rⁿ/(n + 3),   n > −3.   (7)

For n ≤ −3 the integral diverges at the origin. The case n = 0 confirms the normalization, and n = −1 gives ⟨1/r⟩ = 3/(2R). The case n = 2 gives ⟨r²⟩ = 3R²/5, so the root-mean-square radius r_rms = √⟨r²⟩ fixes the sphere through

R = √(5/3) r_rms.   (8)

With Z and r_rms chosen, the model has no free parameter.

5. Comparison with a general spherical nucleus

Now let ρ be any non-negative, bounded, piecewise continuous spherical density with finite ⟨r²⟩. The fraction of the charge inside radius r is q(r) = 4π ∫₀ʳ ρ(s)s² ds. One integration of (1) gives Gauss's law, and differentiating that gives the curvature:

V′ = Zq/r²,   V″ = 4πZρ − 2Zq/r³.   (9)

Integrating V′ by parts from r to infinity, I obtain

V(r) = −Z[ q(r)/r + 4π ∫ᵣ^∞ ρ(s)s ds ].   (10)

For the uniform sphere and r < R, the first term in the bracket is r²/R³ and the second is 3(R² − r²)/(2R³). Their sum is (3 − r²/R²)/(2R). Outside, q = 1 and the second term is zero. So (10) returns (4) without the use of a basis. I draw three general statements from (9) and (10) and check each against the model.

First, smoothness. The function q is continuous, so V and V′ are continuous for r > 0. By (9), V″ jumps by 4πZ times the jump of ρ. At the edge of the sphere ρ changes by −3/(4πR³), which gives −3Z/R³, as in (6). The jump of V″ is thus a measure of the step in the density, and a continuous density has a continuous V″.

Second, the depth. A bounded ρ makes q/r vanish at the origin, and (10) becomes

D = Z⟨1/r⟩.   (11)

With ⟨1/r⟩ = 3/(2R) from (7) this is (5). The coefficient a = −3/2 of the model is therefore the moment of order −1, in units of 1/R and with reversed sign.

Third, the departure from a point nucleus, ΔV = V + Z/r. Writing 1 − q as the charge outside r, I find from (10)

ΔV(r) = 4πZ ∫ᵣ^∞ ρ(s)s² (1/r − 1/s) ds ≥ 0.

Spreading the charge makes the potential less attractive or leaves it unchanged at each r. To integrate ΔV over space I exchange the order of the two integrations, which is allowed because the integrand is non-negative. The inner integral is 4π ∫₀ˢ r²(1/r − 1/s) dr = (2π/3)s², and so

∫ΔV d³r = (2π/3) Z⟨r²⟩.   (12)

In the model the same integral is

4πZR² ∫₀¹ x²(1/x − 3/2 + x²/2) dx = 4πZR²(1/2 − 1/2 + 1/10) = (2π/5)ZR².

This agrees with (12) for ⟨r²⟩ = 3R²/5. The choice (8) therefore gives the sphere the same volume integral of ΔV as any of these densities with the same Z and r_rms.

The depth depends on a different moment, and r_rms does not fix it. The Cauchy–Schwarz inequality gives ⟨r⟩⟨1/r⟩ ≥ 1 and ⟨r⟩ ≤ r_rms, so that

D ≥ Z/r_rms.   (13)

The bound is reached in the limit of a thin shell of radius r_rms. There is no upper bound at fixed r_rms. To show this I put half the charge into each of two concentric uniform spheres with R₁² + R₂² = 2R². By (7) the pair has ⟨r²⟩ = 3R²/5, while its depth (3Z/4)(1/R₁ + 1/R₂) grows without limit as R₁ → 0.

For a comparison without an edge I take the Gaussian ρ = (η/π)^(3/2) exp(−ηr²). It has ⟨r²⟩ = 3/(2η) and ⟨1/r⟩ = 2√(η/π), and (10) gives V = −Z erf(√η r)/r. Its depth is √(6/π) Z/r_rms, against (3/2)√(3/5) Z/r_rms for the uniform sphere.

6. Numbers for a model of ²⁰⁹Bi

I take Z = 83 and an assumed radius r_rms = 5.52 fm, and the numbers below belong to this model. In ordinary units the Z in the potential stands for Ze²/(4πε₀) = 119.5 MeV fm. The electron rest energy is mc² = 0.511 MeV. Equations (8) and (5) give

R = 7.13 fm = 1.35 × 10⁻⁴ bohr,
D = 25.2 MeV = 9.25 × 10⁵ hartree = 49.2 mc².

The potential (4) at four radii, with the point-charge value beside it, is:

r/R | V in MeV | V/mc² | point charge, in MeV
0 | −25.2 | −49.2 | −∞
1/2 | −23.1 | −45.1 | −33.5
1 | −16.8 | −32.8 | −16.8
2 | −8.39 | −16.4 | −8.39

At the surface the slope is 2.35 MeV/fm from both sides. The curvature goes from 0.330 MeV/fm² inside to −0.660 MeV/fm² outside, a jump of −0.991 MeV/fm².

To see where the ratio of depth to rest energy comes from, I introduce the reduced Compton wavelength ƛ = ħ/(mc) = 386 fm and rewrite (5) as

D/(mc²) = (3/2)(Zα)(ƛ/R).   (14)

Here Zα = 0.606 and ƛ/R = 54.2. The factor 3Zα/2 = 0.909 is below one, so the depth exceeds mc² because the nucleus is small compared with ƛ.

On the Coulomb branch |V| equals mc² at r = Zαƛ = 234 fm, which is 32.8 R. It equals 2mc² at half that distance, 117 fm or 16.4 R. Both radii lie outside the sphere, so the use of that branch is consistent. Since V rises monotonically, |V| exceeds 2mc² throughout the nucleus and out to the second radius.

At the same Z and r_rms, the three shapes of section 5 give:

shape | D in units of Z/r_rms | D in MeV | D/mc²
thin shell | 1 | 21.7 | 42.4
uniform sphere | 1.16 | 25.2 | 49.2
Gaussian | 1.38 | 29.9 | 58.6

All three have ∫ΔV d³r = 7630 MeV fm³, by (12). The value of the depth belongs to the shape. That it exceeds 2mc² is independent of the shape, because (13) puts a floor of 42.37 mc² under it for this Z and r_rms.

7. What the depth does at the origin

I put one Dirac electron into the potential (4), in an s₁/₂ state with energy W measured from the rest energy. I write its large and small radial components as G/r and F/r, with signs fixed by the radial Dirac equations

G′ = G/r + (W − V + 2c²)F/c,
F′ = −F/r − (W − V)G/c.   (15)

Inside the sphere V is a polynomial in r², and I expand the regular solution, up to normalization, as G = r(1 − k²r²/6 + …) and F = fr² + …. The lowest order of the second equation gives 3f = −(W + D)/c. The lowest order of the first gives −k²/3 = (W + D + 2c²)f/c. Together they yield

k² = (W + D)(W + D + 2c²)/c².   (16)

The electron density (G² + F²)/(4πr²) is therefore finite at the origin. For a point nucleus with Zα < 1, I instead put G = G₀r^γ and F = F₀r^γ at leading order. Then (15) requires (γ − 1)G₀ = ZαF₀ and (γ + 1)F₀ = −ZαG₀, with the positive root γ = √(1 − Z²α²) = 0.796. That density diverges as r^(2γ − 2), with the exponent −0.409. The finite depth removes this divergence.

The Schrödinger equation G″ = −2(W − V)G has a regular solution of the same form, with k² = 2(W + D). The Dirac value (16) is larger by the factor 1 + (W + D)/(2mc²), which is 25.6 at W = 0. In this way the ratio D/mc² enters the curvature of the large component at the centre of the nucleus.

Finally I let W run over the gap between the two continua, from −2mc² to 0. Because D > 2mc², both factors in (16) are positive and increase with W. Using DR/c = 3Zα/2, I get

(3Zα/2)√(1 − 2mc²/D) ≤ kR ≤ (3Zα/2)√(1 + 2mc²/D).

For the bismuth model kR lies between 0.890 and 0.927. Although the well is 49.2 mc² deep, the length 1/k on which the large component bends at the centre exceeds the nuclear radius for every energy in the gap.